# No spin filtering through a single-channel exit with time-reversal symmetry

## Theorem

A scatterer connects a left and a right lead. Assume:

1. Transport is coherent and elastic, and there are no other terminals.
2. The scatterer and leads are invariant under time reversal $\Theta$, with $\Theta^2=-1$. Spin-orbit coupling is allowed in the scatterer; magnetic fields and magnetic order are not.
3. The leads have no spin-orbit coupling near the contacts.
4. At energy $E$ the right lead has one open orbital channel, which is spin-degenerate.
5. The electrons arriving from the left are unpolarized and fill all open channels equally.

Let $t$ be the matrix of transmission amplitudes from left to right. Then

$$tt^\dagger=T\,\mathbb 1,\qquad \mathrm{Tr}(\boldsymbol\sigma\,tt^\dagger)=0, \tag{1}$$

with $\mathbb 1$ the $2\times2$ unit matrix in spin space. The transmitted current is unpolarized along every axis. If the left lead also has one open channel and $T>0$, then

$$t=\sqrt T\,e^{i\varphi}U,\qquad U\in SU(2). \tag{2}$$

Such a scatterer can rotate a spin that is already polarized, but it cannot select one spin from an unpolarized beam.

## Conventions

Far from the scatterer, a wave in a lead is a sum of products of a plane wave along the lead, a real transverse mode and a spinor. Each plane wave is normalized to unit flux. Incoming amplitudes form the vector $a$ and outgoing ones the vector $b$, both referred to the same spin axes:

$$b=Sa,\qquad S=\begin{pmatrix} r&t'\\ t&r'\end{pmatrix}. \tag{3}$$

Thus $r'$ describes reflection back into the right lead. Equal, incoherent filling of the left channels means that $\langle a_La_L^\dagger\rangle$ is proportional to the unit matrix. The outgoing matrix $\langle b_Rb_R^\dagger\rangle$ is then proportional to $tt^\dagger$, and the polarization vector is

$$\mathbf P=\frac{\mathrm{Tr}(\boldsymbol\sigma\,tt^\dagger)}{\mathrm{Tr}(tt^\dagger)}. \tag{4}$$

With several exit channels, the trace also runs over channels and $\boldsymbol\sigma$ acts on spin alone.

## Lemma 1: current conservation

Outgoing flux equals incoming flux for every $a$, so $S^\dagger S=\mathbb 1$. Since $S$ is a finite square matrix, $SS^\dagger=\mathbb 1$ as well. The right-lead diagonal block of the second relation is

$$tt^\dagger+r'r'^\dagger=\mathbb 1. \tag{5}$$

Any spin dependence of the transmitted current must therefore be balanced by an opposite spin dependence of $r'r'^\dagger$.

## Lemma 2: time reversal

Take $\Theta=i\sigma_yK$, where $K$ is complex conjugation. Conjugation turns $e^{ikx}$ into $e^{-ikx}$ and leaves the real transverse modes unchanged, so it exchanges incoming and outgoing waves. If $(a,b)$ describes a scattering state, the reversed state has

$$a_{\rm new}=i\sigma_y b^*,\qquad b_{\rm new}=i\sigma_y a^*. \tag{6}$$

By assumption 2 it solves the same scattering problem, so $b_{\rm new}=Sa_{\rm new}$. Inserting $b^*=S^*a^*$ gives

$$i\sigma_y a^*=S\,i\sigma_y S^*a^* . \tag{7}$$

This holds for all $a$, hence $i\sigma_y=S\,i\sigma_yS^*$. Multiply from the left by $S^{-1}=S^\dagger$ and from the right by $(i\sigma_y)^{-1}=-i\sigma_y$:

$$S^\dagger=\sigma_yS^*\sigma_y . \tag{8}$$

Now take the complex conjugate. The left side becomes $S^T$. On the right $\sigma_y^*=-\sigma_y$ occurs twice and the signs cancel, so $S^T=\sigma_yS\sigma_y$. Since $\sigma_y^2=\mathbb 1$,

$$S=\sigma_yS^T\sigma_y . \tag{9}$$

The transpose acts on lead, channel and spin indices together. For the $2\times2$ spin blocks of $r'$ between channels $n$ and $m$ it reads

$$r'_{nm}=\sigma_y\,(r'_{mn})^T\sigma_y . \tag{10}$$

## Proof of the theorem

With one exit channel, $r'$ is a single $2\times2$ matrix, and any such matrix can be written as

$$r'=r_0\mathbb 1+\mathbf c\cdot\boldsymbol\sigma \tag{11}$$

with complex $r_0$ and $\mathbf c$. The matrices $\sigma_x$ and $\sigma_z$ are symmetric and anticommute with $\sigma_y$. The matrix $\sigma_y$ is antisymmetric and commutes with itself. In all three cases

$$\sigma_y\sigma_i^T\sigma_y=-\sigma_i . \tag{12}$$

Equation (10) with $n=m$ therefore says $r_0\mathbb 1+\mathbf c\cdot\boldsymbol\sigma=r_0\mathbb 1-\mathbf c\cdot\boldsymbol\sigma$, so $\mathbf c=0$. An electron reflected into the single channel returns with its spin state unchanged, whatever rotations it underwent inside. Equation (5) now gives

$$tt^\dagger=(1-|r_0|^2)\mathbb 1\equiv T\,\mathbb 1. \tag{13}$$

The Pauli matrices are traceless, which proves (1). The number of left channels was not used.

If the left lead has one channel too, $t$ is $2\times2$. For $T>0$, (13) shows that $t/\sqrt T$ is unitary, and a $2\times2$ unitary matrix is a phase times an element of $SU(2)$. This is (2). $\square$

**Remark (spin density).** Incoming and reflected waves in the right lead also interfere. For electrons injected from the right, this interference is governed by $r'=r_0\mathbb 1$, so it creates no spin density in the propagating mode. Closed transverse modes decay away from the contact and are not in $S$; the theorem does not exclude a local spin density there.

## Finite bias

Let the reservoirs have occupations $f_L(E)$ and $f_R(E)$ and inject unpolarized electrons. With $b_R=ta_L+r'a_R$ and no correlation between the reservoirs,

$$\langle b_Rb_R^\dagger\rangle=f_Ltt^\dagger+f_Rr'r'^\dagger . \tag{14}$$

Subtracting the incoming part $f_R\mathbb 1$ and using (5) gives the net current matrix toward the right:

$$J_R=f_Ltt^\dagger+f_R(r'r'^\dagger-\mathbb 1)=(f_L-f_R)\,tt^\dagger . \tag{15}$$

Its spin part vanishes at each energy, and so does the integral over energy. The conclusion is not restricted to small bias. It does require that the right lead have one open channel throughout the energy window that carries current, that scattering stay elastic, and that the potential modified by the bias remain time-reversal symmetric.

## Spin-orbit coupling in the exit lead

If assumption 3 is dropped, spin no longer labels the lead states. Define each outgoing state as the time reverse of an incoming one. A scattering state with amplitudes $(a,b)$ is then reversed to $(-b^*,a^*)$, the minus sign coming from $\Theta^2=-1$. Hence $a^*=-Sb^*=-SS^*a^*$, so $S^*=-S^\dagger$ and $S=-S^T$.

The block $r'$ is an antisymmetric $2\times2$ matrix, a number times $i\sigma_y$, and $r'r'^\dagger$ is again proportional to $\mathbb 1$. The two outgoing states still carry equal flux without mutual coherence. Their spins need not cancel completely, however, because spin-orbit coupling mixes transverse modes. Any remaining spin current belongs to the lead states.

## Two exit channels

The constraint (10) leaves more freedom when $n\ne m$. Write

$$r'_{12}=d+\mathbf w\cdot\boldsymbol\sigma,\qquad r'_{21}=d-\mathbf w\cdot\boldsymbol\sigma,\qquad \mathbf w=\mathbf u+i\mathbf v, \tag{16}$$

with $\mathbf u,\mathbf v$ real; the second form follows from (10) and (12). The diagonal blocks are scalar and contribute no spin. For the first off-diagonal block,

$$\mathrm{Tr}(\boldsymbol\sigma\,r'_{12}r'^\dagger_{12})=2(d\mathbf w^*+d^*\mathbf w)+2i\,\mathbf w\times\mathbf w^* . \tag{17}$$

The last term uses $\mathrm{Tr}(\sigma_k\sigma_i\sigma_j)=2i\epsilon_{kij}$. For $r'_{21}$ the term linear in $\mathbf w$ changes sign and the cross product does not. The linear terms cancel in the sum. Since

$$\mathbf w\times\mathbf w^*=-i\mathbf u\times\mathbf v+i\mathbf v\times\mathbf u=-2i\,\mathbf u\times\mathbf v, \tag{18}$$

each block contributes $4\,\mathbf u\times\mathbf v$, and the total is $8\,\mathbf u\times\mathbf v$. The trace of $\boldsymbol\sigma$ times the right side of (5) is zero, so

$$\mathrm{Tr}(\boldsymbol\sigma\,tt^\dagger)=-8\,\mathbf u\times\mathbf v . \tag{19}$$

Two exit channels can thus polarize the current, provided that $\mathbf u$ and $\mathbf v$ are not parallel. If the Hamiltonian contains a single spin axis $\mathbf n$, then $S$ commutes with $\mathbf n\cdot\boldsymbol\sigma$, both vectors lie along $\mathbf n$, and the polarization vanishes.

### Weak coupling

Consider Rashba coupling $\alpha$ and linear Dresselhaus coupling $\beta$, both multiplied by a factor $\lambda$ and confined to a region described by $\chi(x)$:

$$H=H_0+\lambda\left[\tfrac12\{\chi,k_x\}\,\mathbf w_x\cdot\boldsymbol\sigma+\chi k_y\,\mathbf w_y\cdot\boldsymbol\sigma\right], \tag{20}$$

where $\mathbf w_x=(\beta,-\alpha,0)$, $\mathbf w_y=(\alpha,-\beta,0)$, and $H_0$ contains the kinetic energy, confinement and disorder. Let $X(x)=\int^x\chi\,dx'$. From $[X,k_x]=i\chi$,

$$[X,H_0]=\frac{i\hbar^2}{2m}\{\chi,k_x\},\qquad \tfrac12\{\chi,k_x\}=-\frac{im}{\hbar^2}[X,H_0]. \tag{21}$$

To first order in $\lambda$, the $k_x$ term is therefore produced by the unitary transformation $WH_0W^\dagger$ with $W=\exp[-i\lambda(m/\hbar^2)X\,\mathbf w_x\cdot\boldsymbol\sigma]$. In the right lead $X$ is constant, so $W$ is a fixed rotation there. It leaves the spin-independent zeroth-order $r'$ unchanged.

The only first-order spin part of $r'_{12}$ comes from the $k_y$ term and points along $\mathbf w_y$. Thus $\mathbf w=\lambda c\,\mathbf w_y+O(\lambda^2)$ with one complex number $c$. At first order $\mathbf u$ and $\mathbf v$ are parallel, and

$$\mathbf u\times\mathbf v=O(\lambda^3). \tag{22}$$

If transmission is nonzero at $\lambda=0$, $|\mathbf P|$ is at least third order in the coupling.

## Example: a disordered GaAs wire

The wire is 80 nm wide and 790 nm long, with effective mass $0.067\,m_e$, $\alpha=0.5$ meV nm and $\beta=0.25$ meV nm. These are rough values for a model wire. The coupling $\beta$ grows as the layer confining the electrons is made thinner, and in a 10 nm layer it can be a few times larger. An effective-mass lattice with 10 nm spacing carries random site energies between $-1.5$ and $+1.5$ meV. The matrix $S$ follows from the lattice Green function, without imposing (9) or (13).

On this lattice the first two subband edges lie at 0.866 and 3.331 meV (0.877 and 3.508 meV for the same hard-wall wire in the continuum), so $E=2.0$ meV gives one open channel. The sample-specific numbers below belong to the 10 nm mesh: with the same potential on a 2 nm mesh, $T$ at 2.0 meV rises from 0.80 to 0.83, while the rotation angle and the vanishing polarization do not change. There

$$r_0=0.4465+0.0417i,\qquad |r_0|^2=0.2011,\qquad T=1-0.2011=0.7989. \tag{23}$$

The conductance is $(2e^2/h)T=61.9\ \mu$S. The computed polarization is $4\times10^{-16}$, which is rounding error. At 2.5 meV, where $T=0.59$ and reflection is stronger, it is $5\times10^{-16}$.

**Spin rotation.** In one dimension, the $k_x$ coupling completes a square:

$$\frac{\hbar^2k^2}{2m}+k\,\mathbf w_x\cdot\boldsymbol\sigma=\frac{\hbar^2}{2m}(k+q\,\mathbf n\cdot\boldsymbol\sigma)^2-\frac{\hbar^2q^2}{2m},\qquad q=\frac{m\sqrt{\alpha^2+\beta^2}}{\hbar^2}, \tag{24}$$

with $\mathbf n=\mathbf w_x/|\mathbf w_x|$. The substitution $\psi=e^{-iqx\,\mathbf n\cdot\boldsymbol\sigma}\phi$ removes $q$ from the square, so a length $L$ rotates the spin by $\theta=2qL$. Here $\sqrt{\alpha^2+\beta^2}=0.559$ meV nm and $\hbar^2/m=1137$ meV nm², so

$$\theta=\frac{2\times790\times0.559}{1137}=0.777\ \text{rad}. \tag{25}$$

The lattice gives 0.776 rad, about 44°. A beam polarized at right angles to the rotation axis is turned by this angle in the same wire that leaves an unpolarized beam unpolarized.

**Opening a second channel.** At 5.0 meV both leads have two channels. The GaAs wire then gives $|\mathbf P|=6.8\times10^{-7}$: allowed, but very small. The value is specific to sample and mesh: it becomes about $4\times10^{-6}$ on a 2 nm mesh, and other disorder samples give between about $10^{-7}$ and $10^{-5}$. With the coupling reduced to 0.4 and 0.2 of its GaAs value, $|\mathbf P|$ is $4.52\times10^{-8}$ and $5.69\times10^{-9}$. Their ratio, 0.126, is close to the $1/8$ expected from a cubic leading term.

A model with 20 times the coupling, not meant to represent GaAs, gives $|\mathbf P|=1.4\times10^{-2}$. In that model the spin sum computed from $t$ and the one computed from (19) agree to all printed digits.

**Only the exit matters.** Still at 5.0 meV, the right lead is narrowed to 50 nm. Its subband edges on the lattice are 2.172 and 7.859 meV (2.245 and 8.98 meV in the continuum), so it has one open channel while the left lead has two. In the strong-coupling model, current leaving through the narrow lead has $|\mathbf P|=9\times10^{-16}$. Current sent the other way through the same structure leaves by two channels with $|\mathbf P|=7.2\times10^{-2}$. With GaAs coupling this two-channel exit gives $2.1\times10^{-5}$. The uniform wire gives $1.2\times10^{-5}$ for current sent in this same direction, against $6.8\times10^{-7}$ in the other. The size of an allowed polarization thus fluctuates strongly with direction and disorder sample; over 50 samples the median is about $3\times10^{-6}$ for the uniform wire and $1\times10^{-5}$ for the narrowed one.

## Where the assumptions fail

**Magnetic field.** A field invalidates Lemma 2. The calculation for the wire at 2.0 meV applies the field to the scatterer only, not to the leads. It includes orbital and Zeeman effects, but with the relative sign that belongs to a $g$ factor of $+0.44$, whereas GaAs has about $-0.44$. Its results are therefore used only as orders of magnitude: $|\mathbf P|\sim10^{-5}$ for a perpendicular field of 1 mT and $|\mathbf P|\sim10^{-3}$ for 100 mT. Almost all of this comes from the Zeeman term, so reversing the relative sign changes it by only about 5%. It depends strongly on energy: at 100 mT it ranges from about $3\times10^{-4}$ to $3\times10^{-2}$ between 1.2 and 3.2 meV.

**Nuclear spins.** They act as a random magnetic field on the electrons. Taking roughly 5 T for full nuclear polarization and a 10 nm thick layer, each lattice cell holds $4.44\times10^4$ nuclei. The random field per cell is then of the order of $5\ \mathrm T/\sqrt{4.44\times10^4}\approx24$ mT; a factor of order one that depends on the nuclear spin is left out. One frozen sample of such fields gives $|\mathbf P|=1\times10^{-4}$.

**Dephasing.** Represent loss of coherence by voltage probes $j$, which absorb electrons and return them unpolarized with no net charge current. If the enlarged system is time-reversal symmetric, $r'$ remains scalar, but (5) becomes

$$tt^\dagger+\sum_jt_jt_j^\dagger+r'r'^\dagger=\mathbb 1. \tag{26}$$

Let $\mathbf s_L$ and $\mathbf s_j$ be the spin traces of the first two kinds of term. Then $\mathbf s_L=-\sum_j\mathbf s_j$, and the spin current in the right lead is proportional to

$$f_L\mathbf s_L+\sum_jf_j\mathbf s_j=\sum_j(f_j-f_L)\mathbf s_j . \tag{27}$$

It need not vanish, because the probes settle at occupations different from $f_L$. It does vanish if every $f_j=f_L$. For a rough dephasing time of 0.1 ns, with a probe on every site, 94% of the current remains coherent and $|\mathbf P|=1.0\times10^{-6}$. These probes absorb spin as well as phase, and nearly all of this value comes from the absorbed spin: probes that draw neither charge nor spin current give the same coherent share but $|\mathbf P|\approx10^{-11}$. Dephasing permits polarization, but its size depends on whether spin is also relaxed, and at this dephasing time it remains very small in this wire in both models.

**Temperature.** With the chemical potential held at 2.0 meV, the second subband edge is 1.331 meV away. The thermal weight of linear-response transport above an edge $E_2$ is $\int_{E_2}^\infty(-\partial f/\partial E)\,dE=f(E_2)$. It is negligible at 0.3 K but 2.5% at 4.2 K (1.5% with the continuum edge), where the one-channel assumption is no longer strict.

**Lead states.** Continuing the GaAs spin-orbit coupling into the exit lead, and filling its two outgoing states equally, leaves a spin current of about $10^{-6}$ relative to the charge current. The closed second mode decays over about 20 nm (21 nm on the lattice, 19 nm in the continuum), which sets the range of the possible local spin density noted above.

## Consequence for magnetic memory

A real GaAs wire has spin-orbit coupling in its leads, nuclear spins, some dephasing and possibly a stray field. For this sample at 2.0 meV, these effects move the calculated polarization from zero to values ranging from about $10^{-11}$ (dephasing that conserves spin) to a few times $10^{-3}$ (the 100 mT field). At other one-channel energies the 100 mT value can reach a few times $10^{-2}$. Electron interactions beyond a static potential and the dephasing model are not included, so these figures are estimates for the model and not predictions for a particular sample.

Under the theorem's assumptions, a nonmagnetic conductor with a single-channel exit cannot supply a spin-polarized current for writing a magnetic bit. Room-temperature memory devices with many-channel metallic conductors lie outside those assumptions. So does a coherent region that includes the magnetic layer itself: its magnetization breaks time reversal, and (9) no longer applies at fixed magnetization. The output below lists the main results on the 10 nm mesh. Some values quoted above come from separate calculations and are not in it, among them the continuum and 2 nm mesh values, the results for other disorder samples, the energy range at 100 mT and the result for dephasing that conserves spin.

## Computed results

```
effective mass: 0.067 m_e; g factor: -0.44
Rashba alpha: 0.5 meV nm; Dresselhaus beta: 0.25 meV nm
strong-coupling model: alpha = 10.0 meV nm, beta = 5.0 meV nm
lattice spacing: 10.0 nm; hopping: 5.687 meV
wire width: 80 nm; length: 790 nm
disorder: +/- 1.5 meV, uniform, independent on each site
subband edges 1,2,3: 0.866, 3.331, 7.021 meV
ONE CHANNEL PER LEAD
GaAs, E = 1.5 meV: T per spin = 0.9182, |P| = 1.3e-15
GaAs, E = 2.0 meV: T per spin = 0.7989, |P| = 4.3e-16
GaAs, E = 2.5 meV: T per spin = 0.5897, |P| = 5.4e-16
GaAs, E = 3.0 meV: T per spin = 0.9847, |P| = 1.4e-15
strong coupling, E = 2.0 meV: T per spin = 0.9983, |P| = 7.5e-16
GaAs, E = 2.0 meV: right reflection r0 = 0.4465 +0.0417i
|r0|^2 = 0.2011; conductance = 61.90 microsiemens
spin rotation: 0.7758 rad; 1D estimate: 0.7766 rad
TWO CHANNELS PER LEAD, E = 5.0 meV
GaAs: total transmission = 2.7843 of 4, |P| = 6.811e-07
strong coupling: total transmission = 3.1082 of 4, |P| = 1.372e-02
strong, spin sum, direct:    -2.0551e-02, -2.9814e-02, -2.2536e-02
strong, spin sum, -8 u x v:  -2.0551e-02, -2.9814e-02, -2.2536e-02
coupling 0.2 times GaAs: |P| = 5.687e-09
coupling 0.4 times GaAs: |P| = 4.524e-08
ratio of |P| on halving the coupling: 0.1257
TWO CHANNELS LEFT, ONE RIGHT, E = 5.0 meV
right lead width: 50 nm; edges 1,2: 2.172, 7.859 meV
GaAs: |P| one-channel exit = 7.0e-16, two-channel exit = 2.111e-05
strong coupling: |P| one-channel exit = 8.7e-16, two-channel exit = 7.196e-02
NEGLECTED EFFECTS, GaAs, E = 2.0 meV
perpendicular field 1 mT: |P| = 2.385e-05
perpendicular field 100 mT: |P| = 2.554e-03
full nuclear field (rough): 5.0 T; layer thickness: 10.0 nm
nuclei per lattice cell: 4.44e+04; rms field: 23.7 mT
random nuclear fields, one sample: |P| = 9.591e-05
dephasing time (rough): 0.1 ns; hbar/time = 6.58 microeV
coherent share of current: 0.9440; T per spin with dephasing: 0.7657
dephasing: |P| = 1.004e-06; strong-coupling model: 7.344e-05
spin-orbit coupling in exit lead: |P| = 1.146e-06
distance to second subband edge: 1.331 meV
thermal weight above that edge at 0.3 K: 4.35e-23
thermal weight above that edge at 4.2 K: 2.47e-02
decay length of closed second mode: 20.9 nm
```
